**Effective thickness of a sinusoidally varying film**

For thickness $t=d+h\sin(qx)$ along the current, constant resistivity and slow variation give the effective thickness $s=\sqrt{d^2-h^2}$, where $d$ is the mean thickness, $h$ the amplitude and $2\pi/q$ the period. The program asserts the period averages of $1/t$, $1/t^2$ and $t'^2/t$ against their closed forms for four shapes. It solves the two-dimensional current problem for three periods and asserts that the excess of $1/t_{\rm eff}$ over $1/s$ agrees with $q^2(d-s)/3$ to within a relative deviation of $[q(d+h)]^2$. It also compares the diffuse-surface resistivity with a double quadrature over depth and direction, and asserts that the equivalent flat film is thinner than $s$ when surface scattering is included. For the tungsten example, $s=20$ nm and the resistance is 13.25 Ω with constant resistivity. The full surface-scattering law gives 18.9 Ω and an equivalent flat thickness of 19.0 nm. The output also gives the equivalent flat thickness for three variations: grains as large as the local thickness, a 20% longer mean free path, and operation at 400 K with the mean free path taken as inversely proportional to temperature. These small shifts in thickness don't measure the change in resistance: at fixed bulk resistivity, the longer mean free path raises it to 20.1 Ω, and the grains raise it to about 30 Ω. The output also estimates the sidewall contribution as a fraction of the bulk resistivity, and the effect of incomplete periods for constant resistivity.

## Verification by program

```python
# Result under test: a film of thickness t(x) = d + h sin(q x) along the current,
# with constant resistivity and slow variation, has the resistance of a flat film
# of thickness s = sqrt(d^2 - h^2).  If the resistivity rises as rho0*(1 + c/t),
# the equivalent flat film is thinner than s.
# d: mean thickness, h: amplitude, q: 2 pi / period, c: scattering length,
# mfp: electron mean free path, rho0: bulk resistivity.  Lengths are in nm.
import numpy as np
from scipy.optimize import brentq

theta = 2 * np.pi * np.arange(2000) / 2000      # uniform phases over one period
nodes, weights = np.polynomial.legendre.leggauss(300)
nodes, weights = (nodes + 1) / 2, weights / 2   # Gauss rule on (0, 1)


def inverse_thickness_2d(d, h, q, modes=30):
    """Solve Laplace's equation for the stream function (0 at bottom, 1 on top).

    Returns the mean field per unit current, 1/t_eff, and the boundary residual,
    which bounds the relative error by the maximum principle.
    """
    def matrix(phase):
        top = d + h * np.sin(phase)
        columns = [top / d]
        for n in range(1, modes + 1):
            scale = np.sinh(n * q * (d + h))
            columns.append(np.sinh(n * q * top) / scale
                           * np.cos(n * (phase - np.pi / 2)))
        return np.array(columns).T
    fit_phase = 2 * np.pi * np.arange(400) / 400
    coeff = np.linalg.lstsq(matrix(fit_phase), np.ones(400), rcond=1e-14)[0]
    residual = np.max(np.abs(matrix(theta + 0.0007) @ coeff - 1))
    return coeff[0] / d, residual


def resistivity_ratio(t, mfp):
    """Fuchs-Sondheimer rho/rho0 for fully diffuse surfaces."""
    k = np.atleast_1d(t)[:, None] / mfp
    integrand = (nodes - nodes**3) * (1 - np.exp(-k / nodes))
    return 1 / (1 - 1.5 / k[:, 0] * (integrand @ weights))


def equivalent_flat(ratio, t):
    """Flat thickness with the same resistance under the same law ratio(t)."""
    target = np.mean(ratio(t) / t)
    return brentq(lambda u: float(np.squeeze(ratio(u))) / u - target, 2.0, 100.0)


# Period averages against the closed forms, for several shapes
for d_test, h_test in [(1.0, 0.1), (3.0, 2.0), (25.0, 15.0), (10.0, 9.0)]:
    t_test = d_test + h_test * np.sin(theta)
    s_test = np.sqrt(d_test**2 - h_test**2)
    slope2 = (h_test * np.cos(theta))**2        # slope squared for q = 1
    assert abs(np.mean(1 / t_test) * s_test - 1) < 1e-10
    assert abs(np.mean(1 / t_test**2) * s_test**3 / d_test - 1) < 1e-10
    assert abs(np.mean(slope2 / t_test) - (d_test - s_test)) < 1e-9

# Example: rough values for bcc W, chosen geometry
d, h, period, periods, width = 25.0, 15.0, 500.0, 10, 1000.0
rho0_uohm_cm, mfp, reflection = 5.3, 15.0, 0.4
rho0 = rho0_uohm_cm * 10.0                      # ohm nm
q, length = 2 * np.pi / period, periods * period
t = d + h * np.sin(theta)
s = np.sqrt(d**2 - h**2)
sheet = rho0 * length / width                   # resistance times thickness

# Two-dimensional current flow
flow = []
for test_period in (500.0, 1000.0, 2000.0):
    q_test = 2 * np.pi / test_period
    inverse, residual = inverse_thickness_2d(d, h, q_test)
    assert residual < 1e-7
    predicted = q_test**2 * (d - s) / 3
    excess = inverse - 1 / s
    assert excess > 0
    # the next order is smaller by the square of the slowness parameter
    assert abs(excess / predicted - 1) < (q_test * (d + h))**2
    flow.append((test_period, 1 / inverse, 1 / (1 / s + predicted)))

# Incomplete periods at constant resistivity: any start phase and any end phase
running = np.cumsum(s / t - 1) / len(theta)
leftover = (running.max() - running.min()) / periods
assert leftover < 1 / periods

# Surface scattering from free paths cut off at the surfaces
for k in (0.7, 1.5, 4.0):
    depth = nodes[:, None]
    kept = 1 - np.exp(-k * depth / nodes[None, :])
    conductivity = 1.5 * weights @ kept @ (weights * (1 - nodes**2))
    assert abs(conductivity * resistivity_ratio(k, 1.0)[0] - 1) < 1e-4
x = 3 / (8 * 20.0)
assert abs(resistivity_ratio(20.0, 1.0)[0] - 1 - x) < 1.1 * x**2


def thick_law(c):
    return lambda u: 1 + c / u


c = 3 * mfp / 8
c_grain = 1.5 * mfp * reflection / (1 - reflection)
lower = s * np.sqrt(s / d)
T_thick = equivalent_flat(thick_law(c), t)
T_grain = equivalent_flat(thick_law(c + c_grain), t)
assert abs(equivalent_flat(thick_law(0.0), t) - s) < 1e-8
assert lower < T_grain < T_thick < s
assert abs(equivalent_flat(thick_law(1e6), t) - lower) < 1e-3
closed = 1 / s + c * d / s**3
assert abs(np.mean((1 + c / t) / t) / closed - 1) < 1e-10
T_full = equivalent_flat(lambda u: resistivity_ratio(u, mfp), t)
T_long = equivalent_flat(lambda u: resistivity_ratio(u, 1.2 * mfp), t)
T_hot = equivalent_flat(lambda u: resistivity_ratio(u, mfp * 300 / 400), t)
assert T_long < T_full < T_hot < s
R_full = sheet * np.mean(resistivity_ratio(t, mfp) / t)
nonlocal_change = mfp * np.max(np.abs(q * h * np.cos(theta)) / t)
assert abs(nonlocal_change / (mfp * q * h / s) - 1) < 1e-4

print(f"mean thickness d = {d:.1f} nm, amplitude h = {h:.1f} nm")
print(f"thinnest / thickest = {d-h:.1f} / {d+h:.1f} nm")
print(f"period = {period:.0f} nm, number of periods = {periods}")
print(f"length = {length:.0f} nm, width = {width:.0f} nm")
print(f"rough bulk resistivity = {rho0_uohm_cm:.1f} uohm cm")
print(f"rough mean free path = {mfp:.1f} nm")
print(f"q = {q:.5f} 1/nm, q(d+h) = {q*(d+h):.3f}, qh = {q*h:.3f}")
print(f"effective thickness s = {s:.3f} nm")
print(f"period average 1/<1/t> = {1/np.mean(1/t):.3f} nm")
print(f"small-amplitude estimate d-h^2/(2d) = {d-h*h/(2*d):.3f} nm")
print(f"resistance using d = {sheet/d:.3f} ohm")
print(f"resistance using s = {sheet/s:.3f} ohm")
print(f"ratio of these resistances d/s = {d/s:.4f}")
for row in flow:
    print(f"period {row[0]:.0f} nm: 2D t_eff = {row[1]:.4f} nm, "
          f"slope formula = {row[2]:.4f} nm")
print(f"largest leftover-period change, constant resistivity = {100*leftover:.2f} %")
print(f"surface length c = 3 mfp/8 = {c:.3f} nm")
print(f"equivalent flat film, thick-film law = {T_thick:.3f} nm")
print(f"equivalent flat film, full surface law = {T_full:.3f} nm")
print(f"lower limit s sqrt(s/d) = {lower:.3f} nm")
print(f"resistance, thick-film law = {sheet*closed:.3f} ohm")
print(f"resistance, full surface law = {R_full:.3f} ohm")
for u in (d - h, s, d + h):
    print(f"rho/rho0 at {u:.0f} nm: full = "
          f"{resistivity_ratio(u, mfp)[0]:.4f}, thick-film = {1+c/u:.4f}")
print(f"rough grain-boundary reflection = {reflection:.1f}")
print(f"grain length = {c_grain:.3f} nm")
print(f"equivalent flat film with grains = {T_grain:.3f} nm")
print(f"largest mfp*|slope|/t = {nonlocal_change:.3f}")
print(f"sidewall resistivity rise = {100*c/width:.2f} %")
print(f"equivalent flat film, mfp 20 % longer = {T_long:.3f} nm")
print(f"equivalent flat film at 400 K, mfp inverse to temperature = {T_hot:.3f} nm")
print("success")
```

Output:

```
mean thickness d = 25.0 nm, amplitude h = 15.0 nm
thinnest / thickest = 10.0 / 40.0 nm
period = 500 nm, number of periods = 10
length = 5000 nm, width = 1000 nm
rough bulk resistivity = 5.3 uohm cm
rough mean free path = 15.0 nm
q = 0.01257 1/nm, q(d+h) = 0.503, qh = 0.188
effective thickness s = 20.000 nm
period average 1/<1/t> = 20.000 nm
small-amplitude estimate d-h^2/(2d) = 20.500 nm
resistance using d = 10.600 ohm
resistance using s = 13.250 ohm
ratio of these resistances d/s = 1.2500
period 500 nm: 2D t_eff = 19.8966 nm, slope formula = 19.8953 nm
period 1000 nm: 2D t_eff = 19.9738 nm, slope formula = 19.9737 nm
period 2000 nm: 2D t_eff = 19.9934 nm, slope formula = 19.9934 nm
largest leftover-period change, constant resistivity = 2.16 %
surface length c = 3 mfp/8 = 5.625 nm
equivalent flat film, thick-film law = 19.145 nm
equivalent flat film, full surface law = 19.031 nm
lower limit s sqrt(s/d) = 17.889 nm
resistance, thick-film law = 17.908 ohm
resistance, full surface law = 18.946 ohm
rho/rho0 at 10 nm: full = 1.6946, thick-film = 1.5625
rho/rho0 at 20 nm: full = 1.3422, thick-film = 1.2812
rho/rho0 at 40 nm: full = 1.1610, thick-film = 1.1406
rough grain-boundary reflection = 0.4
grain length = 15.000 nm
equivalent flat film with grains = 18.486 nm
largest mfp*|slope|/t = 0.141
sidewall resistivity rise = 0.56 %
equivalent flat film, mfp 20 % longer = 18.962 nm
equivalent flat film at 400 K, mfp inverse to temperature = 19.151 nm
success
```
